**Group velocity of Bloch phonons from the stiffness matrix**

For $K(q)u=\omega^2Mu$ with Hermitian $K$, constant $M$, $\omega>0$ and a nondegenerate mode, the program tests $\partial\omega/\partial q=u^\dagger(\partial K/\partial q)u/(2\omega\mu)$. Here $K$ is the stiffness matrix, $M$ the mass matrix, $u$ the mode vector, $q$ the wavevector, $\omega$ the angular frequency and $\mu=u^\dagger Mu$ the modal mass. It asserts agreement with finite-difference slopes in a germanium multilayer and in a two-dimensional crystal, and with the continuum dispersion of the multilayer to within 1%. It also asserts that the velocity equals the time-sampled energy flow divided by the energy per length, and that it does not depend on the phase convention. Separate assertions cover degenerate modes, a mass matrix that depends on $q$, the gapped zone edge and the long-wave limit. For the second branch at $qD=0.6\pi$, where $D$ is the period, the output gives 79.5 GHz and −3694 m/s. The last lines give rough sizes for effects outside the model; among the velocity shifts, a 20% change in the porous stiffness has the largest effect.

## Check in Python

```python
# Result under test: for K(q) u = omega^2 M u with Hermitian K, constant M,
# omega > 0 and a nondegenerate mode, the group velocity is
#     d(omega)/dq = u^H (dK/dq) u / (2 omega mu),   mu = u^H M u.
# K: Bloch stiffness matrix, M: mass matrix, u: mode vector, q: wavevector,
# omega: angular frequency, mu: modal mass. For the multilayer, stiffness and
# mass are per unit area (N/m^3 and kg/m^2). D is the period.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import hbar, k as k_boltzmann, e as e_charge


def assemble(bonds, n_sites, q):
    """Stiffness matrix and its q-gradient; bond = (i, j, shift, matrix)."""
    q = np.atleast_1d(q)
    size = bonds[0][3].shape[0]
    K = np.zeros((n_sites * size, n_sites * size), complex)
    dK = np.zeros((len(q),) + K.shape, complex)
    for i, j, shift, A in bonds:
        I = slice(size * i, size * (i + 1))
        J = slice(size * j, size * (j + 1))
        phase = np.exp(1j * np.dot(q, shift))
        K[I, I] += A
        K[J, J] += A
        K[I, J] -= A * phase
        K[J, I] -= A.T * np.conj(phase)
        for a in range(len(q)):
            dK[a][I, J] -= 1j * shift[a] * A * phase
            dK[a][J, I] += 1j * shift[a] * A.T * np.conj(phase)
    return K, dK


def solve(bonds, masses, q):
    """masses: one entry per degree of freedom."""
    n_sites = len(masses) // bonds[0][3].shape[0]
    K, dK = assemble(bonds, n_sites, q)
    lam, U = eigh(K, np.diag(masses))
    return np.sqrt(np.abs(lam)), U, K, dK


def modal_velocity(omega, u, dK_component, M):
    top = np.vdot(u, dK_component @ u).real
    return top / (2 * omega * np.vdot(u, M @ u).real)


# Rough typical values for dense and porous germanium
d_layer = 20e-9
D = 2 * d_layer
C_pair = (130e9, 50e9)
rho_pair = (5300.0, 3200.0)
porosity = 1 - rho_pair[1] / rho_pair[0]


def multilayer(h, C=C_pair, rho=rho_pair, half_width=0, true_positions=False):
    n = int(round(d_layer / h))
    C_el = np.repeat(np.array(C, float), n)
    rho_el = np.repeat(np.array(rho, float), n)
    if half_width:
        rolls = range(-half_width, half_width + 1)
        C_el = np.mean([np.roll(C_el, s) for s in rolls], axis=0)
        rho_el = np.mean([np.roll(rho_el, s) for s in rolls], axis=0)
    N = 2 * n
    bonds = []
    for j in range(N):
        shift = h if true_positions else (D if j == N - 1 else 0.0)
        bonds.append((j, (j + 1) % N, np.array([shift]),
                      np.array([[C_el[j] / h]])))
    masses = h * (rho_el + np.roll(rho_el, 1)) / 2
    return bonds, masses, rho_el


def branch_velocity(system, q, branch):
    bonds, masses = system[:2]
    w, U, _, dK = solve(bonds, masses, q)
    return modal_velocity(w[branch], U[:, branch], dK[0], np.diag(masses))


h = 0.5e-9
crystal = multilayer(h)
bonds, masses, _ = crystal
M = np.diag(masses)
N = len(masses)
q0 = 0.6 * np.pi / D
b = 1  # array index of the second branch

# Formula against finite differences of the eigenfrequencies
step = 3e-4 / D
fd_at_q0 = None
for fraction in (0.2, 0.6, 0.9):
    q = fraction * np.pi / D
    w, U, _, dK = solve(bonds, masses, q)
    slope = (solve(bonds, masses, q + step)[0]
             - solve(bonds, masses, q - step)[0]) / (2 * step)
    for n in range(6):
        assert abs(modal_velocity(w[n], U[:, n], dK[0], M) - slope[n]) < 0.05
    if fraction == 0.6:
        fd_at_q0 = slope

# Two-dimensional crystal, two displacement components, both gradients
bonds2, masses2 = [], np.repeat([1.0, 1.7, 2.3, 3.1], 2)
for x in range(2):
    for y in range(2):
        for dx, dy, kl, kt in ((1, 0, 1.0, 0.3), (0, 1, 0.8, 0.25),
                               (1, 1, 0.5, 0.1)):
            X, Y = x + dx, y + dy
            direction = np.array([dx, dy]) / np.hypot(dx, dy)
            along = np.outer(direction, direction)
            A = kl * along + kt * (np.eye(2) - along)
            cell_shift = np.array([2.0 * (X // 2), 2.0 * (Y // 2)])
            bonds2.append((2 * x + y, 2 * (X % 2) + Y % 2, cell_shift, A))
q2 = np.array([0.37, 0.61])
w2, U2, _, dK2 = solve(bonds2, masses2, q2)
assert np.min(np.diff(w2)) > 1e-4
worst_2d = 0.0
for a in range(2):
    dq = np.zeros(2)
    dq[a] = 1e-5
    slope = (solve(bonds2, masses2, q2 + dq)[0]
             - solve(bonds2, masses2, q2 - dq)[0]) / 2e-5
    for n in range(8):
        v = modal_velocity(w2[n], U2[:, n], dK2[a], np.diag(masses2))
        worst_2d = max(worst_2d, abs(v - slope[n]))
assert worst_2d < 1e-5

# Exact identity for a finite step, and vanishing overlaps with other modes
w, U, K, dK = solve(bonds, masses, q0)
ws, Us, Ks, _ = solve(bonds, masses, q0 + 0.3 / D)
left = (ws[b]**2 - w**2) * (U.conj().T @ M @ Us[:, b])
right = U.conj().T @ (Ks - K) @ Us[:, b]
assert np.max(np.abs(left - right)) < 1e-8 * np.max(np.abs(right))
leaks = []
for small in (0.02, 0.01):
    Ut = solve(bonds, masses, q0 + small / D)[1]
    overlap = U.conj().T @ M @ Ut[:, b]
    leaks.append(np.linalg.norm(np.delete(overlap, b)))
assert 1.9 < leaks[0] / leaks[1] < 2.1

# Same velocity when phases follow true positions instead of cells
other = multilayer(h, true_positions=True)
v_formula = [modal_velocity(w[n], U[:, n], dK[0], M) for n in range(4)]
for n in range(4):
    assert abs(branch_velocity(other, q0, n) - v_formula[n]) < 1e-3

# Continuum transfer-matrix dispersion, an independent road
speeds = [np.sqrt(C / r) for C, r in zip(C_pair, rho_pair)]
Z = [np.sqrt(C * r) for C, r in zip(C_pair, rho_pair)]


def continuum_omega(q, guess):
    def mismatch(om):
        p1, p2 = om * d_layer / speeds[0], om * d_layer / speeds[1]
        return (np.cos(p1) * np.cos(p2) - 0.5 * (Z[0] / Z[1] + Z[1] / Z[0])
                * np.sin(p1) * np.sin(p2) - np.cos(q * D))
    return brentq(mismatch, 0.99 * guess, 1.01 * guess, rtol=1e-14)


v_cont = []
for n in range(4):
    v_cont.append((continuum_omega(q0 + step, w[n])
                   - continuum_omega(q0 - step, w[n])) / (2 * step))
    assert abs(v_formula[n] / v_cont[n] - 1) < 0.01
coarse_error = branch_velocity(multilayer(2 * h), q0, b) - v_cont[b]
fine_error = v_formula[b] - v_cont[b]
assert 3.8 < coarse_error / fine_error < 4.2

# Energy flow sampled in time over one cycle, peak displacement 1 pm
u = U[:, b] / np.max(np.abs(U[:, b]))
omega, v = w[b], v_formula[b]
mu = np.vdot(u, M @ u).real
angles = 2 * np.pi * np.arange(32) / 32
turn = np.exp(-1j * angles)
amp = 1e-12
energy = np.zeros(32)
powers = []
for j in range(N):
    energy += 0.5 * masses[j] * np.real(-1j * omega * amp * u[j] * turn)**2
for i, j, shift, A in bonds:
    u_right = u[j] * np.exp(1j * q0 * shift[0])
    stretch = amp * np.real((u_right - u[i]) * turn)
    velocity = np.real(-1j * omega * amp * u_right * turn)
    energy += 0.5 * A[0, 0] * stretch**2
    powers.append(np.mean(-A[0, 0] * stretch * velocity))
E_mean, P_mean = np.mean(energy), powers[-1]
assert np.ptp(powers) < 1e-6 * abs(P_mean)
assert abs(P_mean * D / E_mean - v) < 1e-3
assert abs(E_mean / (0.5 * omega**2 * mu * amp**2) - 1) < 1e-8
k_edge = bonds[-1][3][0, 0]
edge_phase = np.imag(np.exp(1j * q0 * D) * np.conj(u[-1]) * u[0])
expectation = np.vdot(u, dK[0] @ u).real
assert abs(2 * k_edge * D * edge_phase / expectation - 1) < 1e-9

# Mass matrix that depends on q: linear elements with consistent mass
hc = 4e-9
cb, cm, c_rho = multilayer(hc)
mass_bonds = [(i, j, s, np.array([[hc * r / 6]]))
              for (i, j, s, _), r in zip(cb, c_rho)]


def consistent(q):
    Kc, dKc = assemble(cb, len(cm), q)
    Mc, dMc = assemble(mass_bonds, len(cm), q)
    Mc, dMc = np.diag(cm) - Mc, -dMc
    lam, Uc = eigh(Kc, Mc)
    return np.sqrt(np.abs(lam)), Uc, dKc[0], Mc, dMc[0]


wc, Uc, dKc, Mc, dMc = consistent(q0)
v_true = (consistent(q0 + step)[0][b] - consistent(q0 - step)[0][b]) / (2*step)
v_plain = modal_velocity(wc[b], Uc[:, b], dKc, Mc)
v_full = modal_velocity(wc[b], Uc[:, b], dKc - wc[b]**2 * dMc, Mc)
assert abs(v_full - v_true) < 0.05
assert abs(v_plain - v_true) > 10

# Degenerate pair: uniform material described with the same period
uniform = multilayer(h, (C_pair[0],) * 2, (rho_pair[0],) * 2)
q_edge = np.pi / D
wu, Uu, Ku, dKu = solve(uniform[0], uniform[1], q_edge)
assert abs(wu[1] / wu[0] - 1) < 1e-9
pair = Uu[:, :2]
pair_v = np.linalg.eigvalsh(pair.conj().T @ dKu[0] @ pair) / (2 * wu[0])
one_sided = (solve(uniform[0], uniform[1], q_edge + 1e-4 / D)[0][:2]
             - wu[:2]) / (1e-4 / D)
assert np.max(np.abs(pair_v - one_sided)) < 0.5
standing = np.cos(np.pi * np.arange(N) * h / D)
residual = Ku @ standing - wu[0]**2 * uniform[1] * standing
assert np.max(np.abs(residual)) < 1e-8 * np.max(np.abs(Ku))
v_standing = modal_velocity(wu[0], standing, dKu[0], np.diag(uniform[1]))
assert abs(v_standing) < 1e-3

# Gapped zone edge and long-wave limit
w_edge = solve(bonds, masses, q_edge)[0]
v_edge = branch_velocity(crystal, q_edge, 0)
assert w_edge[1] / w_edge[0] > 1.05 and abs(v_edge) < 1e-3
v_sound = D / np.sqrt(sum(rho_pair) * d_layer
                      * sum(d_layer / C for C in C_pair))
v_long = branch_velocity(crystal, 0.01 / D, 0)
assert abs(v_long / v_sound - 1) < 1e-4

# Effects left out of the model, sized for the second branch (rough inputs).
# The pore path leaves out the elastic prefactor of an empty cavity, often about
# 3 to 4, which would shorten it. It also treats the pores as independent;
# correlated positions of crowded pores could lengthen it by more than that.
# The anharmonic bound holds for dense germanium;
# the softer porous layer raises the limit for the stack above it.
T = 300.0
plane_spacing = 0.1415e-9
atomic = (omega / speeds[0] * plane_spacing)**2 / 8
half_width = 4
v_graded = branch_velocity(multilayer(h, half_width=half_width), q0, b)
v_soft = branch_velocity(multilayer(h, (C_pair[0], 0.8 * C_pair[1])), q0, b)
v_stiff = branch_velocity(multilayer(h, (C_pair[0], 1.2 * C_pair[1])), q0, b)
v_warm = branch_velocity(multilayer(h, [0.99 * C for C in C_pair]), q0, b)
pore_radius = 1.5e-9
kr = omega / speeds[1] * pore_radius
pore_path = 1 / (0.5 * porosity * 3 / (4 * pore_radius) * kr**4)
heat_capacity, gruneisen = 1.7e6, 1.0
relaxation = gruneisen**2 * heat_capacity * T / C_pair[0]
decay_bound = 0.5 * relaxation * omega
anharmonic_path = abs(v) / decay_bound

GHz = 2 * np.pi * 1e9
print(f"layer thickness, each: {d_layer*1e9:.0f} nm; period {D*1e9:.0f} nm")
print(f"stiffness dense, porous: {C_pair[0]/1e9:.0f}, {C_pair[1]/1e9:.0f} GPa")
print(f"density dense, porous: {rho_pair[0]:.0f}, {rho_pair[1]:.0f} kg/m^3")
print(f"porosity: {porosity:.3f}")
print(f"sound speed dense, porous: {speeds[0]:.1f}, {speeds[1]:.1f} m/s")
print(f"mesh spacing: {h*1e9:.1f} nm; masses per cell: {N}")
print(f"wavevector: {q0*1e-9:.6f} 1/nm; qD/pi = {q0*D/np.pi:.2f}")
print("branch: frequency GHz; v formula, difference, continuum in m/s")
for n in range(4):
    print(f"  {n+1}: {w[n]/GHz:.3f}; {v_formula[n]:.2f}, "
          f"{fd_at_q0[n]:.2f}, {v_cont[n]:.2f}")
print("second branch, mode scaled to peak displacement 1:")
print(f"  angular frequency: {omega:.6e} rad/s")
print(f"  modal mass: {mu*1e6:.5f} mg/m^2")
print(f"  boundary bond stiffness: {k_edge:.4e} N/m^3")
print(f"  Im(exp(iqD) conj(u_N) u_1): {edge_phase:.6e}")
print(f"  expectation of dK/dq: {expectation:.6e} N/m^2")
print(f"  group velocity: {v:.2f} m/s = {v*1e-3:.4f} nm/ps")
print(f"  energy per cell at 1 pm peak: {E_mean*1e6:.4f} uJ/m^2")
print(f"  mean power at 1 pm peak: {P_mean*1e-4:.3f} W/cm^2")
print(f"mesh error ratio, 1 nm to 0.5 nm: {coarse_error/fine_error:.3f}")
print(f"overlap norm, step 0.02/D and 0.01/D: {leaks[0]:.3e}, {leaks[1]:.3e}")
print(f"2D crystal, largest velocity error: {worst_2d:.1e} (model units)")
print(f"q-dependent mass, {hc*1e9:.0f} nm mesh, second branch:")
print(f"  true slope {v_true:.2f}, full formula {v_full:.2f} m/s")
print(f"  formula without mass term {v_plain:.2f} m/s")
print(f"uniform crystal, pair slopes: {pair_v[0]:.2f}, {pair_v[1]:.2f} m/s")
print(f"  single standing wave in formula: {abs(v_standing):.2f} m/s")
print(f"first gap edges: {w_edge[0]/GHz:.3f}, {w_edge[1]/GHz:.3f} GHz")
print(f"velocity at lower gap edge: {abs(v_edge):.2f} m/s")
print(f"long-wave speed, formula at qD=0.01: {v_long:.2f} m/s")
print(f"long-wave speed, effective medium: {v_sound:.2f} m/s")
print("neglected effects, second branch:")
print(f"  mesh error of velocity: {100*(v/v_cont[b]-1):.4f} %")
print(f"  atomic dispersion in dense Ge, plane spacing {plane_spacing*1e9:.4f} nm: "
      f"{100*atomic:.5f} %")
print(f"  interfaces, stiffness averaged over {(2*half_width+1)*h*1e9:.1f} nm: "
      f"v = {v_graded:.1f} m/s")
print(f"  porous stiffness -20 %, +20 %: v = {v_soft:.1f}, {v_stiff:.1f} m/s")
print(f"  both stiffnesses -1 % (warming): v = {v_warm:.1f} m/s")
print(f"  pore radius {pore_radius*1e9:.1f} nm; k times radius {kr:.3f}")
print(f"  pore scattering path without elastic prefactor: {pore_path*1e6:.1f} um")
print(f"  heat capacity {heat_capacity*1e-6:.1f} J/(cm^3 K), "
      f"Grueneisen {gruneisen:.0f}, T {T:.0f} K")
print(f"  anharmonic linewidth, upper bound in dense Ge: {decay_bound/GHz:.3f} GHz")
print(f"  anharmonic path at that linewidth: {anharmonic_path*1e6:.1f} um")
print(f"  phonon energy: {hbar*omega/e_charge*1e3:.3f} meV; "
      f"kT: {k_boltzmann*T/e_charge*1e3:.2f} meV")
print("every check passed")
```

Output:

```
layer thickness, each: 20 nm; period 40 nm
stiffness dense, porous: 130, 50 GPa
density dense, porous: 5300, 3200 kg/m^3
porosity: 0.396
sound speed dense, porous: 4952.6, 3952.8 m/s
mesh spacing: 0.5 nm; masses per cell: 80
wavevector: 0.047124 1/nm; qD/pi = 0.60
branch: frequency GHz; v formula, difference, continuum in m/s
  1: 30.135; 3722.66, 3722.66, 3722.96
  2: 79.534; -3694.17, -3694.17, -3695.92
  3: 140.775; 3778.45, 3778.45, 3784.21
  4: 188.182; -3710.19, -3710.19, -3720.48
second branch, mode scaled to peak displacement 1:
  angular frequency: 4.997262e+11 rad/s
  modal mass: 68.15352 mg/m^2
  boundary bond stiffness: 1.0000e+20 N/m^3
  Im(exp(iqD) conj(u_N) u_1): -3.145410e-02
  expectation of dK/dq: -2.516328e+11 N/m^2
  group velocity: -3694.17 m/s = -3.6942 nm/ps
  energy per cell at 1 pm peak: 8.5099 uJ/m^2
  mean power at 1 pm peak: -78.592 W/cm^2
mesh error ratio, 1 nm to 0.5 nm: 4.000
overlap norm, step 0.02/D and 0.01/D: 6.244e-03, 3.117e-03
2D crystal, largest velocity error: 7.0e-11 (model units)
q-dependent mass, 4 nm mesh, second branch:
  true slope -3792.71, full formula -3792.71 m/s
  formula without mass term -3634.83 m/s
uniform crystal, pair slopes: -4951.65, 4951.65 m/s
  single standing wave in formula: 0.00 m/s
first gap edges: 42.580, 67.148 GHz
velocity at lower gap edge: 0.00 m/s
long-wave speed, formula at qD=0.01: 4122.31 m/s
long-wave speed, effective medium: 4122.31 m/s
neglected effects, second branch:
  mesh error of velocity: -0.0473 %
  atomic dispersion in dense Ge, plane spacing 0.1415 nm: 0.00255 %
  interfaces, stiffness averaged over 4.5 nm: v = -3785.5 m/s
  porous stiffness -20 %, +20 %: v = -3277.0, -4037.6 m/s
  both stiffnesses -1 % (warming): v = -3675.7 m/s
  pore radius 1.5 nm; k times radius 0.190
  pore scattering path without elastic prefactor: 7.8 um
  heat capacity 1.7 J/(cm^3 K), Grueneisen 1, T 300 K
  anharmonic linewidth, upper bound in dense Ge: 0.156 GHz
  anharmonic path at that linewidth: 3.8 um
  phonon energy: 0.329 meV; kT: 25.85 meV
every check passed
```
